# Average-potential conventions in charged supercells: pseudopotentials and PAW, part 1

(Sections cited here and not found follow in the second part.)

Two correct codes that treat the same charged supercell with a uniform background, one with pseudopotentials and one with the projector augmented-wave (PAW) method, can return ionization energies \(E(q)-E(0)\) that differ by several electronvolts, and the difference does not shrink as the cell grows. In the 64-site model of a doubly charged oxygen vacancy in MgO worked out below it is 9.1 eV. Pressures differ too, and in that model the relaxation volumes differ by 9.1 Å\(^3\), about the volume per site; the size depends on \(q\), on the bulk modulus and on the datasets. Total energies and pressures of neutral cells are unaffected (only their eigenvalues shift, rigidly), so a comparison of neutral-cell energies cannot detect the effect. The cause is an energy term proportional to \(q/\Omega\), fixed by the choice of which charge distribution has zero average potential. The term is derived below for pseudopotentials and for PAW.

## Conventions

The cell has volume \(\Omega\), \(N\) valence electrons of charge \(-e\), valence ion charge \(Ze=\sum_a Z_ae\) and net charge \(Q=qe\) with \(q=Z-N\). A uniform background of density \(-Q/\Omega\) makes it neutral. Units are SI and \(k=1/4\pi\varepsilon_0\). Cores are frozen. Kinetic, exchange-correlation and nonlocal terms do not involve the background and are the same in all conventions, so only electrostatics is written.

For a periodic charge density, \(\rho(\mathbf G)=\int_\Omega\rho\,e^{-i\mathbf G\cdot\mathbf r}d^3r\) and \(\rho(\mathbf r)=\Omega^{-1}\sum_{\mathbf G}\rho(\mathbf G)e^{i\mathbf G\cdot\mathbf r}\). The background cancels \(\rho(0)=Q\) and changes no other component. Poisson's equation \(\nabla^2\phi=-\rho/\varepsilon_0\) gives \(\phi(\mathbf G)=\rho(\mathbf G)/\varepsilon_0G^2\) for \(\mathbf G\ne0\) and leaves \(\phi(0)\) free. With \(\phi_Y\) the solution for \(\rho_Y\) that has \(\phi_Y(0)=0\), Parseval's relation gives
\[
(X,Y)\equiv\int_\Omega\rho_X\phi_Y\,d^3r=\frac{1}{\Omega\varepsilon_0}\sum_{\mathbf G\neq0}\frac{\rho_X(\mathbf G)\rho_Y^*(\mathbf G)}{G^2},\qquad E[\rho]=\tfrac12(\rho,\rho). \tag{1}
\]
Infinite self-energies of point charges are dropped on both sides of every equation.

The energy of the neutralized charge is \(\tfrac12\int(\rho-Q/\Omega)\phi\). A constant added to \(\phi\) multiplies \(\int(\rho-Q/\Omega)=0\), so for one given \(\rho\) the energy does not depend on the zero of potential. The eigenvalues that belong to this energy do fix the zero. When an occupation \(f\) changes, the background follows, and the symmetry of (1) gives \(\partial E/\partial f=(\partial\rho/\partial f,\rho)=\int(\partial\rho/\partial f)\,\phi\) with the zero-average \(\phi\). By Janak's theorem \(\partial E/\partial f\) is the eigenvalue, so \(E[\rho]\) is paired with the zero-average potential of that same \(\rho\). The statement that the energy depends on the average potential therefore needs sharpening: the dependence arises because different methods apply (1) to different representations of the charge near the nuclei.

## Integral of a short-ranged potential

Let \(\delta\rho_a\) be centred on atom \(a\), with zero charge and zero multipole moments, so that its isolated potential \(\delta\phi_a\) vanishes outside the region where \(\delta\rho_a\) lives (exponential tails are harmless). Since \(\nabla^2r^2=6\), Green's second identity over a large sphere, on whose surface \(\delta\phi_a\) and its gradient vanish, gives
\[
6\int\delta\phi_a\,d^3r=\int\delta\phi_a\nabla^2r^2\,d^3r=\int r^2\nabla^2\delta\phi_a\,d^3r=-\frac1{\varepsilon_0}\int r^2\delta\rho_a\,d^3r ,
\]
\[
B_a\equiv\int\delta\phi_a\,d^3r=-\frac{1}{6\varepsilon_0}\int r^2\delta\rho_a\,d^3r,\qquad B=\sum_{a\in\text{cell}}B_a. \tag{2}
\]
A shift of origin by \(\mathbf R\) adds \(-2\mathbf R\cdot\int\mathbf r\,\delta\rho_a+R^2\int\delta\rho_a=0\), so \(B_a\) does not depend on the origin. The condition on the multipoles matters up to the quadrupole. The small-\(G\) expansion of a neutral charge without dipole is \(\delta\rho_a(\mathbf G)=-\tfrac12G_iG_j\int r_ir_j\,\delta\rho_a+\dots\), and \(\delta\rho_a(\mathbf G)/\varepsilon_0G^2\) has a limit independent of the direction of \(\mathbf G\) only if the traceless part of the moment vanishes; then \(\int r_ir_j\delta\rho_a=\tfrac13\delta_{ij}\int r^2\delta\rho_a\) and the limit is (2).

## Change of representation

Write \(\rho=\tilde\rho+\delta\rho\), where \(\delta\rho\) is the lattice sum of the \(\delta\rho_a\), and let \(\delta\phi\) be the lattice sum of the \(\delta\phi_a\). Both \(\rho\) and \(\tilde\rho\) carry charge \(Q\). The function \(\delta\phi\) solves Poisson's equation for \(\delta\rho\), and its cell integral is \(B\), because the images unfold the cell integral into an integral over all space. The zero-average solution is therefore \(\delta\phi-B/\Omega\), and for any charge \(\rho_X\) with total \(Q_X\),
\[
(X,\delta\rho)=\int_\Omega\rho_X\,\delta\phi\,d^3r-\frac{Q_XB}{\Omega}. \tag{3}
\]
Expand \(E[\rho]=\tfrac12(\tilde\rho,\tilde\rho)+(\tilde\rho,\delta\rho)+\tfrac12(\delta\rho,\delta\rho)\) and apply (3) to the second term with charge \(Q\) and to the third with charge zero:
\[
E[\rho]=E[\tilde\rho]+W-\frac{QB}{\Omega},\qquad W=\int_\Omega\tilde\rho\,\delta\phi+\tfrac12\int_\Omega\delta\rho\,\delta\phi. \tag{4}
\]
The last term is the energy of the background density \(-Q/\Omega\) in the potential \(\delta\phi\). Linearity of Poisson's equation gives \(\phi=\tilde\phi+\delta\phi-B/\Omega\) for the two zero-average potentials, that is
\[
\tilde\phi+\delta\phi=\phi+B/\Omega. \tag{5}
\]

Since \(\tilde\rho+\tfrac12\delta\rho=\tfrac12(\rho+\tilde\rho)\), one also has \(W=\tfrac12\int(\rho+\tilde\rho)\,\delta\phi\). Suppose both densities are sums of atomic pieces, and let \([x|y]=k\iint x(\mathbf r)y(\mathbf r')/|\mathbf r-\mathbf r'|\). The pair \(a,b\) contributes \(\tfrac12[\rho_a+\tilde\rho_a|\rho_b-\tilde\rho_b]\). Its cross terms \([\tilde\rho_a|\rho_b]-[\rho_a|\tilde\rho_b]\) cancel against those of the pair with \(a\) and \(b\) exchanged and the lattice vector reversed, which leaves
\[
W=\tfrac12\sum_{a\in\text{cell}}\sum_{b}\big([\rho_a|\rho_b]-[\tilde\rho_a|\tilde\rho_b]\big). \tag{6}
\]

The Ewald sum is the simplest case. Let \(\rho\) be point ions and \(\tilde\rho\) Gaussians \(\propto e^{-r^2/2s^2}\), for which \(\langle r^2\rangle=3s^2\). Then \(\int r^2\delta\rho_a=-3s^2Z_ae\), and (2) gives \(B=Zes^2/2\varepsilon_0=2\pi kZes^2\). Two Gaussians interact as a point charge with their convolution, a Gaussian of variance \(s_1^2+s_2^2\), so the pair energy is \(kq_1q_2\,\mathrm{erf}\big(d/\sqrt{2(s_1^2+s_2^2)}\big)/d\). Equation (6) then yields the terms \(\mathrm{erfc}(\eta d)/d\) with \(\eta=1/2s\), and the limit \(d\to0\), where \(\mathrm{erf}(\eta d)/d\to2\eta/\sqrt\pi\), yields the self term \(-k\eta Z_a^2e^2/\sqrt\pi\). The last term of (4), with charge \(Ze\), is \(-2\pi kZ^2e^2s^2/\Omega=-\pi kZ^2e^2/2\eta^2\Omega\), the usual background term. A second limit is one spherical charge \(Q\) of second moment \(M=\int r^2\rho\) in an otherwise empty cell, with \(\tilde\rho\) a point charge. Then \(B=-M/6\varepsilon_0\), and the energy is the Madelung energy plus the isolated self-energy plus \(QM/6\varepsilon_0\Omega\), the second-moment term of the Makov–Payne expansion in vacuum.

## Conventions and the general result

Let \(\rho\) be the all-electron (AE) charge. A convention \(X\) picks a representation \(\rho_X\), evaluates (1) for it, and restores the difference from \(\rho\) by local terms that ignore the background: \(E_X=E[\rho_X]+W_X\). The representations compared are taken to share the smooth valence density and to differ only in atom-centred pieces \(\rho_{X,a}\) of charge \(Z_ae\). Define, with \(r\) measured from nucleus \(a\) (the pieces are charged, so the origin now matters),
\[
s_{X,a}=\frac1{6\varepsilon_0}\int r^2\rho_{X,a}\,d^3r,\qquad S_X=\sum_as_{X,a}.
\]
With \(\delta\rho=\rho-\rho_X\), (2) gives \(B_X=S_X-S_{AE}\), and (4) gives \(E_X=E_{AE}+Q(S_X-S_{AE})/\Omega\). Subtracting two such relations,
\[
E_X-E_Y=\frac{Q\,(S_X-S_Y)}{\Omega}. \tag{7}
\]
If the smooth densities differ too, as they generally do between datasets, \(S_X-S_Y\) is replaced by \(B_X-B_Y\), each \(B\) taken from (2) with its own \(\delta\rho\). Differentiating with respect to an occupation, with \(\partial Q/\partial f=-e\),
\[
\varepsilon_X-\varepsilon_Y=-\frac{e\,(S_X-S_Y)}{\Omega}+\frac{Q}{\Omega}\frac{\partial(S_X-S_Y)}{\partial f}. \tag{8}
\]
At \(q=0\) the energies coincide while the eigenvalues still differ by the first term. The sign is that of (5): a more spread-out positive charge raises the interstitial potential and lowers electron levels. Because \(S\) is a sum over atoms, \(S/\Omega\) is intensive, and (7) tends to a constant times \(q\) for large cells. Reading "proportional to \(q/\Omega\)" as "vanishing with cell size" is a mistake.

## Pseudopotentials

Let \(v_{\mathrm{loc},a}(r)\) be the local potential energy of an electron, and set \(\Delta V_a=v_{\mathrm{loc},a}+kZ_ae^2/r\) and \(\alpha_a=\int\Delta V_a\,d^3r\). The transform of \(k/r\) is \(1/\varepsilon_0G^2\), so \(v_{\mathrm{loc},a}(G)\to-Z_ae^2/\varepsilon_0G^2+\alpha_a\) as \(G\to0\). The divergent part cancels once the Hartree, ion and, in a charged cell, background terms are added, and the finite part needs a rule. The pseudo-ion potential is \(\phi_{ps,a}=-v_{\mathrm{loc},a}/e\), its source is \(\rho_{ps,a}=-\varepsilon_0\nabla^2\phi_{ps,a}\), and its charge is \(Z_ae\) by the Coulomb tail. With \(\delta\rho=\rho_{pt}-\rho_{ps}\),
\[
\delta\phi_a=\frac{kZ_ae}{r}+\frac{v_{\mathrm{loc},a}}{e}=\frac{\Delta V_a}{e},\qquad B=\frac1e\sum_a\alpha_a .
\]
A point charge has no second moment, so (2) also gives \(\alpha_a/e=\int r^2\rho_{ps,a}/6\varepsilon_0\). Write \(\rho_e=-en\), \(E_H=\tfrac12(\rho_e,\rho_e)\), \(E_{\mathrm{loc}}=(\rho_{ps},\rho_e)\), which is the \(\mathbf G\neq0\) sum a code evaluates, and \(E_{\mathrm{Ew}}=\tfrac12(\rho_{pt},\rho_{pt})\).

Convention A applies (1) to point ions plus electrons and lets \(\Delta V\) act on electrons only: \(E_A=E_H+(\rho_{pt},\rho_e)+E_{\mathrm{Ew}}+\int n\,\Delta V\). Equation (3) with charge \(-Ne\) gives
\[
(\rho_{pt},\rho_e)=E_{\mathrm{loc}}+\int(-en)\frac{\Delta V}{e}+\frac{NeB}{\Omega}=E_{\mathrm{loc}}-\int n\,\Delta V+\frac{N}{\Omega}\sum_a\alpha_a .
\]
The integrals of \(n\,\Delta V\) cancel, so
\[
E_A=E_H+E_{\mathrm{loc}}+E_{\mathrm{Ew}}+\frac N\Omega\sum_a\alpha_a. \tag{9}
\]

Convention B applies (1) to pseudo-ions plus electrons and restores the point-ion repulsion locally: \(E_B=\tfrac12(\rho_{ps}+\rho_e,\rho_{ps}+\rho_e)+W_{\mathrm{ion}}\), with \(W_{\mathrm{ion}}\) given by (6) for point ions and pseudo-ions. Equation (4) for the ions alone, of charge \(Ze\), reads \(E_{\mathrm{Ew}}=\tfrac12(\rho_{ps},\rho_{ps})+W_{\mathrm{ion}}-Z\sum_a\alpha_a/\Omega\). Expanding the bracket in \(E_B\) into \(E_H+E_{\mathrm{loc}}+\tfrac12(\rho_{ps},\rho_{ps})\) and substituting,
\[
E_B=E_H+E_{\mathrm{loc}}+E_{\mathrm{Ew}}+\frac Z\Omega\sum_a\alpha_a. \tag{10}
\]
Thus \(E_B-E_A=q\sum_a\alpha_a/\Omega\), which is (7) with \(S_A=0\) and \(S_B=\sum_a\alpha_a/e\). Differentiating (9) and (10) with respect to \(N\) shows that A requires \(v_{\mathrm{loc}}\) to have cell average \(\sum_a\alpha_a/\Omega\) in the Hamiltonian, and B requires average zero. A code that adds \(N\sum\alpha/\Omega\) to the energy but diagonalizes with a zero-average local potential violates Janak's theorem, and formation energies built from its output differ from the consistent A result by \(q\sum\alpha/\Omega\) in magnitude, with the sum taken over the bulk cell, at any cell size.

Placing A and B on the AE scale through (7) assumes that \(\Delta V\) and the nonlocal term reproduce the true one-centre energy \(W\) up to a constant per atom. Those constants cancel against the chemical potentials. Any remainder is transferability error and is not a matter of convention.

This part has derived the energy and eigenvalue offsets between charge representations and shown that the two pseudopotential conventions differ in energy by \(q\sum_a\alpha_a/\Omega\). What remains is the PAW case, the consequences for formation energies, potential alignment and pressure, and the worked example with its numerical check.
